# Dewald's Space-Charge Correction to High-Field Oxide Growth: a numerical check

```python
# Dewald's space-charge correction to high-field oxide growth.
# Cations of charge q enter at x=0 and hop outward through a film of thickness L.
# Result under test:
#   E(x) = E0 + ln(1+x/x0)/beta,  beta = q*b/(kB*T),  x0 = eps/(beta*q*n(0))
#   mean field = E0 + g(delta)/beta,  delta = L/x0
#   g(delta) = (1+1/delta)*ln(1+delta) - 1
#   flux = (uniform-field law at the mean field) * exp(-(a/b)*g)
# a, b: entry and bulk activation distances; W, U: entry and bulk barriers.
# The fields of Film are in SI units, except barriers W and U in eV.
from collections import namedtuple
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

Film = namedtuple("Film", "T i L W U a b")
charge_number = 6
q = charge_number * sc.e
eps_r = 40.0
eps = eps_r * sc.epsilon_0
site_density = 1e19          # entry sites per m^2
attempt = 1e13               # attempts per second
cation_volume = 0.054e-27    # oxide volume per cation, m^3
film = Film(T=298.15, i=10.0, L=100e-9, W=1.25, U=1.13,
            a=0.16e-9, b=0.22e-9)


def beta_bulk(p):
    return q * p.b / (sc.k * p.T)


def entry_field(p, share=1.0):
    log_rate = np.log(share * p.i / (q * site_density * attempt))
    return (p.W * sc.e + sc.k * p.T * log_rate) / (q * p.a)


def carrier_density(p, field, share=1.0):
    flux = share * p.i / q
    barrier = p.U * sc.e - q * p.b * field
    return flux / (2 * p.b * attempt) * np.exp(barrier / (sc.k * p.T))


def integrate_poisson(p, share=1.0, points=None):
    """Integrate Poisson's equation; a matched anion carries 1-share."""
    start = entry_field(p, share)

    def rhs(s, y):
        field = start + y[0]
        density = carrier_density(p, field, share)
        if share < 1:
            density -= carrier_density(p, field, 1 - share)
        return [p.L * q * density / eps, y[0]]

    sol = solve_ivp(rhs, (0, 1), [0.0, 0.0], method="LSODA",
                    rtol=1e-10, atol=1e-3, t_eval=points)
    assert sol.success
    return start, start + sol.y[0], start + sol.y[1, -1]


def delta_of(p):
    n_start = carrier_density(p, entry_field(p))
    return p.L * beta_bulk(p) * q * n_start / eps


def g_of(delta):
    return (1 + 1 / delta) * np.log1p(delta) - 1


def mean_formula(p):
    return entry_field(p) + g_of(delta_of(p)) / beta_bulk(p)


def slope_numeric(p, step=0.01):
    high = integrate_poisson(p._replace(i=p.i * np.exp(step)))[2]
    low = integrate_poisson(p._replace(i=p.i * np.exp(-step)))[2]
    return (high - low) / (2 * step)


def slope_formula(p):
    d = delta_of(p)
    h = 1 - np.log1p(d) / d
    return sc.k * p.T / q * ((1 - h) / p.a + h / p.b)


def uniform_field_current(p, field):
    barrier = p.W * sc.e - q * p.a * field
    return q * site_density * attempt * np.exp(-barrier / (sc.k * p.T))


# Field profile, mean field and corrected growth law against integration.
beta = beta_bulk(film)
E0 = entry_field(film)
n0 = carrier_density(film, E0)
x0 = eps / (beta * q * n0)
delta = delta_of(film)
grid = np.linspace(0, 1, 21)
_, profile, mean_num = integrate_poisson(film, points=grid)
profile_formula = E0 + np.log1p(grid * film.L / x0) / beta
assert np.max(np.abs(profile - profile_formula)) * beta < 1e-6
for thickness in (10e-9, 50e-9, 100e-9, 200e-9):
    p = film._replace(L=thickness)
    numeric_mean = integrate_poisson(p)[2]
    assert abs(numeric_mean - mean_formula(p)) * beta < 1e-6
    factor = np.exp(-p.a / p.b * g_of(delta_of(p)))
    rebuilt = uniform_field_current(p, numeric_mean) * factor
    assert abs(rebuilt / p.i - 1) < 1e-5

# Small-delta expansion by symbolic algebra.
d = sp.symbols("d", positive=True)
series = sp.series((1 + 1 / d) * sp.log(1 + d) - 1, d, 0, 3).removeO()
assert sp.simplify(series - (d / 2 - d**2 / 6)) == 0

# Time-dependent planes of charge, including reverse jumps.
# Each gap obeys eps*dE/dt + ionic current = applied current.
jump = 2 * film.b
planes = int(round(film.L / jump))
f_start = beta * E0
u_bulk = film.U * sc.e / (sc.k * film.T)
sheet_unit = eps / (beta * q)


def lattice_rhs(t, shift):
    f = f_start + shift
    sheets = sheet_unit * np.diff(shift)
    ionic = np.empty(planes)
    ionic[0] = uniform_field_current(film, f[0] / beta)
    forward = sheets * np.exp(-u_bulk + f[1:])
    reverse = np.zeros(planes - 1)
    reverse[:-1] = sheets[1:] * np.exp(-u_bulk - f[1:-1])
    ionic[1:] = q * attempt * (forward - reverse)
    return 1 - ionic / film.i


lattice = solve_ivp(lattice_rhs, (0, 100), np.zeros(planes),
                    method="LSODA", rtol=1e-9, atol=1e-10,
                    lband=1, uband=1, t_eval=[100])
assert lattice.success
final_shift = lattice.y[:, -1]
assert np.max(np.abs(lattice_rhs(0, final_shift))) < 1e-4
g_lattice = np.mean(final_shift)
g_continuum = g_of(planes * jump / x0)
lattice_error = g_lattice / g_continuum - 1
# The continuum limit neglects terms of relative order jump/x0 and jump/L,
# so it needs both x0 and L much larger than the jump.
assert abs(lattice_error) < jump / x0

# Slope, its thin and thick limits, and loss of entry control.
for thickness in (0.1e-9, 100e-9, 100e-6):
    p = film._replace(L=thickness)
    assert abs(slope_numeric(p) / slope_formula(p) - 1) < 1e-4
thin = slope_numeric(film._replace(L=0.1e-9))
thick = slope_numeric(film._replace(L=100e-6))
assert abs(thin / (sc.k * film.T / (q * film.a)) - 1) < 0.01
assert abs(thick / (sc.k * film.T / (q * film.b)) - 1) < 0.01
for entry_barrier in (1.25, 1.22):
    p = film._replace(L=100e-6, W=entry_barrier)
    field = integrate_poisson(p)[2]
    limit_flux = (2 * p.b * attempt * eps / (q * beta * p.L)
                  * np.exp(1 + beta * field - u_bulk))
    dl = delta_of(p)
    assert abs(q * limit_flux / p.i - 1) < (2 + np.log(dl)) / dl

# Temperature compensation and the control with equal distances.
temperatures = (273.15, 298.15, 323.15)
slopes = [slope_numeric(film._replace(T=t)) for t in temperatures]
deltas = [delta_of(film._replace(T=t)) for t in temperatures]
control = [slope_numeric(film._replace(T=t, b=film.a))
           for t in temperatures]
T_ratio = temperatures[-1] / temperatures[0]
assert deltas[0] < deltas[1] < deltas[2]
assert abs(slopes[-1] / slopes[0] - 1) < 0.5 * (T_ratio - 1)
assert abs(control[-1] / control[0] / T_ratio - 1) < 1e-4
exponent_energy = film.U - film.b / film.a * film.W
log_change = np.log(deltas[2] * temperatures[2]
                    / (deltas[0] * temperatures[0]))
inverse_change = (1 / temperatures[2] - 1 / temperatures[0]) * sc.e / sc.k
assert abs(log_change / inverse_change / exponent_energy - 1) < 1e-6

# Sizes of neglected effects.
E_end = profile[-1]
voltage = mean_num * film.L
excess = (mean_num - E0) * film.L
excess_two = []
for share in (0.75, 0.60):
    start, _, mean = integrate_poisson(film, share)
    excess_two.append((mean - start) * film.L)
heat_transfer = 500.0        # chosen cooling coefficient, W/(m^2 K)
heating = film.i * voltage / heat_transfer
delta_hot = delta_of(film._replace(T=film.T + heating))
stress = 0.5 * eps * mean_num**2
stress_kT = stress * cation_volume / (sc.k * film.T)
spacing = n0 ** (-1 / 3)
ion_field = q / (4 * np.pi * eps * spacing**2)


def tunnel_current(barrier_eV):
    phi = barrier_eV * sc.e
    prefactor = sc.e**3 * E_end**2 / (8 * np.pi * sc.h * phi)
    exponent = (8 * np.pi * np.sqrt(2 * sc.m_e) * phi**1.5
                / (3 * sc.h * sc.e * E_end))
    return prefactor * np.exp(-exponent)


safe_barrier = brentq(lambda v: np.log(tunnel_current(v)
                                     / (0.01 * film.i)), 0.3, 8)
transit = eps * (E_end - E0) / film.i
growth = (cation_volume * film.i / q
          / (1 + cation_volume * carrier_density(film, E_end)))
correction = np.exp(-film.a / film.b * g_of(delta))

MV = 1e-8                    # V/m to MV/cm
print(f"Temperature: {film.T:.2f} K; kT: {sc.k*film.T/sc.e:.5f} eV")
print(f"Current density: {film.i*0.1:.2f} mA/cm2")
print(f"Thickness: {film.L*1e9:.1f} nm")
print(f"Cation charge number: {charge_number}")
print(f"Relative permittivity: {eps_r:.1f}")
print(f"Entry sites: {site_density*1e-4:.1e} cm^-2")
print(f"Attempt frequency: {attempt:.1e} s^-1")
print(f"Barriers W, U: {film.W:.2f}, {film.U:.2f} eV")
print(f"Distances a, b: {film.a*1e9:.2f}, {film.b*1e9:.2f} nm")
print(f"Oxide volume per cation: {cation_volume*1e27:.3f} nm3")
print(f"beta: {beta*1e9:.3f} nm/V")
print(f"Field at metal E0: {E0*MV:.4f} MV/cm")
print(f"Carrier density at metal: {n0*1e-6:.4e} cm^-3")
print(f"Space-charge length x0: {x0*1e9:.3f} nm")
print(f"delta: {delta:.4f}; g: {g_of(delta):.4f}")
print(f"Field at outer face: {E_end*MV:.4f} MV/cm")
print(f"Mean field: {mean_num*MV:.4f} MV/cm")
print(f"Film voltage: {voltage:.3f} V")
print(f"Voltage due to space charge: {excess:.3f} V")
print(f"Current correction factor: {correction:.4f}")
plain = uniform_field_current(film, mean_num)
print(f"Uniform-field current: {plain*0.1:.4f} mA/cm2")
print(f"Growth rate: {growth*1e9:.4f} nm/s")
print(f"Ion transit time: {transit*1e3:.4f} ms")
print("L (nm), delta, mean field (MV/cm), V (V), current factor:")
for thickness in (10e-9, 50e-9, 100e-9, 200e-9):
    p = film._replace(L=thickness)
    m, dd = mean_formula(p), delta_of(p)
    fac = np.exp(-p.a / p.b * g_of(dd))
    print(f"  {thickness*1e9:.0f}, {dd:.4f}, {m*MV:.4f}, "
          f"{m*thickness:.3f}, {fac:.4f}")
print("T (K), delta, slope, a=b slope (MV/cm per decade):")
for t, dd, s, c in zip(temperatures, deltas, slopes, control):
    print(f"  {t:.2f}, {dd:.4f}, {s*np.log(10)*MV:.4f}, "
          f"{c*np.log(10)*MV:.4f}")
print(f"Slope ratio, hottest/coldest: {slopes[-1]/slopes[0]:.4f}")
print(f"Temperature ratio: {T_ratio:.4f}")
print(f"U-(b/a)W: {exponent_energy:.4f} eV")
print(f"Lattice error in g: {100*lattice_error:.3f} %")
print(f"Jump length/x0: {jump/x0:.5f}")
print(f"Reverse/forward jump ratio: {np.exp(-2*beta*E0):.2e}")
print(f"Carriers per oxide cation: {n0*cation_volume:.2e}")
print(f"Bulk barrier left at outer face: "
      f"{film.U-q*film.b*E_end/sc.e:.4f} eV")
print(f"Space-charge voltage, cation share 0.75: {excess_two[0]:.3f} V")
print(f"Space-charge voltage, cation share 0.60: {excess_two[1]:.3f} V")
print(f"Cooling coefficient: {heat_transfer:.0f} W/(m2 K)")
print(f"Joule heating: {heating:.3f} K; heated delta: {delta_hot:.4f}")
print(f"Maxwell stress: {stress*1e-6:.2f} MPa")
print(f"Stress times cation volume: {stress_kT:.3f} kT")
print(f"Mean carrier spacing: {spacing*1e9:.2f} nm")
print(f"Neighbour-ion field times qb: {beta*ion_field:.4f} kT")
print(f"Barrier for 1% tunnelling leakage (zero temperature, metal-like electron supply, free-electron mass): {safe_barrier:.3f} eV")
print("checks complete")
```

It prints:

```
Temperature: 298.15 K; kT: 0.02569 eV
Current density: 1.00 mA/cm2
Thickness: 100.0 nm
Cation charge number: 6
Relative permittivity: 40.0
Entry sites: 1.0e+15 cm^-2
Attempt frequency: 1.0e+13 s^-1
Barriers W, U: 1.25, 1.13 eV
Distances a, b: 0.16, 0.22 nm
Oxide volume per cation: 0.054 nm3
beta: 51.377 nm/V
Field at metal E0: 5.0202 MV/cm
Carrier density at metal: 1.8758e+17 cm^-3
Space-charge length x0: 38.229 nm
delta: 2.6158; g: 0.7767
Field at outer face: 5.2704 MV/cm
Mean field: 5.1714 MV/cm
Film voltage: 51.714 V
Voltage due to space charge: 1.512 V
Current correction factor: 0.5684
Uniform-field current: 1.7592 mA/cm2
Growth rate: 0.5617 nm/s
Ion transit time: 0.8860 ms
L (nm), delta, mean field (MV/cm), V (V), current factor:
  10, 0.2616, 5.0437, 5.044, 0.9160
  50, 1.3079, 5.1128, 25.564, 0.7075
  100, 2.6158, 5.1714, 51.714, 0.5684
  200, 5.2316, 5.2498, 104.996, 0.4241
T (K), delta, slope, a=b slope (MV/cm per decade):
  273.15, 0.3506, 0.5426, 0.5646
  298.15, 2.6158, 0.5308, 0.6162
  323.15, 14.2086, 0.5207, 0.6679
Slope ratio, hottest/coldest: 0.9596
Temperature ratio: 1.1830
U-(b/a)W: -0.5888 eV
Lattice error in g: -0.598 %
Jump length/x0: 0.01151
Reverse/forward jump ratio: 3.95e-23
Carriers per oxide cation: 1.01e-05
Bulk barrier left at outer face: 0.4343 eV
Space-charge voltage, cation share 0.75: 1.236 V
Space-charge voltage, cation share 0.60: 0.785 V
Cooling coefficient: 500 W/(m2 K)
Joule heating: 1.034 K; heated delta: 2.8217
Maxwell stress: 47.36 MPa
Stress times cation volume: 0.621 kT
Mean carrier spacing: 17.47 nm
Neighbour-ion field times qb: 0.0364 kT
Barrier for 1% tunnelling leakage (zero temperature, metal-like electron supply, free-electron mass): 1.693 eV
checks complete
```
